**Best strength and length of a quadratic absorber on a chain**

A chain with hopping energy t carries an imaginary potential −iη(j/N)² on sites j = 1…N. R is the reflected probability, T the probability that leaks past the absorber, and R + T the total error. The program computes both by a recursion and asserts agreement with a dense matrix solution and with flux balance. It also asserts the approximate formulas for leakage and for the two sources of reflection, the front of the absorber and a complex turning point, within stated tolerances. For a 20 nm electron wave and a 40 nm absorber, the output gives a best strength of 0.287 eV and a total error of 4.1×10⁻⁶. The best strength differs between wavelengths, and the 10 nm wave has a second, shallower minimum caused by interference. With the strength optimized at each length, the error falls from 3.2×10⁻³ at 20 nm to 5.1×10⁻⁹ at 160 nm. For very long absorbers the program asserts the Lambert-function optimum and the predicted power of the length.

## Verification by program

```python
# Result under test: a quadratic absorber -i*eta*(j/N)^2 on sites j=1..N of a
# chain (on-site energy 2t, hopping -t) has, for each wavelength, a finite best
# strength eta for reflection R plus leakage T; longer absorbers lower the error.
# theta = wave number times spacing; strength = eta/t (dimensionless).
# Reflection amplitude: i*(front - turning), front = strength*cos/(8 N^2 sin^4),
# turning = exp(2iS), S = phase integral to the complex turning point.
# Weak-absorber leakage: T = exp(-sum W/(t sin)).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import lambertw


def profile(count):
    return (np.arange(1, count + 1) / count) ** 2


def scatter(theta, added, wall=False):
    """Amplitudes r and tau; added = complex energy gain per site over t."""
    ratio = 0.0 if wall else np.exp(1j * theta)
    product = 1.0
    for gain in added[::-1]:
        ratio = 1 / (2 * np.cos(theta) - gain - ratio)
        product = product * ratio
    r = (ratio - np.exp(1j * theta)) / (np.exp(-1j * theta) - ratio)
    tau = (1 + r) * product * np.exp(-1j * theta * len(added))
    return r, tau


def errors(theta, count, strength):
    shape = profile(count)
    r, tau = scatter(theta, 1j * np.multiply.outer(shape, strength))
    return abs(r) ** 2, abs(tau) ** 2


def optimum(theta, count):
    grid = np.linspace(np.log(1e-4), np.log(1e2), 200)
    best = int(np.argmin(sum(errors(theta, count, np.exp(grid)))))
    found = minimize_scalar(
        lambda x: np.log(sum(errors(theta, count, np.exp(x)))),
        bounds=(grid[best - 1], grid[best + 1]), method="bounded",
        options={"xatol": 1e-7})
    return np.exp(found.x)


def reflection_terms(theta, count, strength):
    """Front term and turning-point term of the reflection amplitude."""
    front = strength * np.cos(theta) / (8 * count**2 * np.sin(theta) ** 4)
    area = quad(lambda q: np.sqrt(max(np.cos(q) - np.cos(theta), 0.0)),
                0, theta)[0]
    phase = np.exp(0.25j * np.pi) * count * np.sqrt(2 / strength) * area
    return front, np.exp(2j * phase)


def lambert_optimum(theta, count):
    reflect = (np.cos(theta) / (8 * count**2 * np.sin(theta) ** 4)) ** 2
    decay = profile(count).sum() / np.sin(theta)
    u = lambertw(decay**2 / (2 * reflect)).real
    return u / decay, np.exp(-u) * (1 + u / 2), u


def local_decay(theta, absorb):
    """Imaginary part of the local wave number; absorb = W/t."""
    w = absorb / 2
    a = np.sin(theta) ** 2 - w**2
    return np.arcsinh(np.sqrt(2 * w**2 / (a + np.sqrt(a**2 + 4 * w**2))))


def dense_wave(theta, absorb):
    """Wave on the absorber from a matrix with open-lead self-energies, t=1."""
    n = len(absorb)
    m = np.diag(-2 * np.cos(theta) + 1j * absorb)
    m = m + np.eye(n, k=1) + np.eye(n, k=-1)
    m[0, 0] += np.exp(1j * theta)
    m[-1, -1] += np.exp(1j * theta)
    source = np.zeros(n, complex)
    source[0] = -(1 - np.exp(2j * theta))
    return np.linalg.solve(m, source)


# Example inputs: electron mass roughly that of the GaAs conduction band
mass_ratio, spacing = 0.067, 0.5
mass = mass_ratio * const.m_e
hop = const.hbar**2 / (2 * mass * (spacing * 1e-9) ** 2) / const.e
main_wave, main_length = 20.0, 40.0
theta0 = 2 * np.pi * spacing / main_wave
n0 = round(main_length / spacing)
energy0 = 2 * hop * (1 - np.cos(theta0))
s0 = optimum(theta0, n0)
R0, T0 = errors(theta0, n0, s0)

# Recursion against the dense solution, and flux balance
absorb0 = s0 * profile(n0)
for scale in (0.1, 1.0, 10.0):
    psi = dense_wave(theta0, scale * absorb0)
    r_dense = (psi[0] - np.exp(1j * theta0)) * np.exp(1j * theta0)
    tau_dense = psi[-1] * np.exp(-1j * theta0 * n0)
    r, tau = scatter(theta0, 1j * scale * absorb0)
    assert abs(r - r_dense) < 1e-10 and abs(tau - tau_dense) < 1e-10
    absorbed = np.sum(scale * absorb0 * abs(psi) ** 2) / np.sin(theta0)
    assert abs(1 - abs(r) ** 2 - abs(tau) ** 2 - absorbed) < 1e-9

# First-order reflection for a very weak absorber
sites = np.arange(1, n0 + 1)
weak = 1e-6 * profile(n0)
born = -np.sum(weak * np.exp(2j * theta0 * sites)) / (2 * np.sin(theta0))
assert abs(scatter(theta0, 1j * weak)[0] / born - 1) < 1e-3

# Damped lattice sum that gives the front reflection
many = np.arange(1, 400001, dtype=float)
damped = np.sum(many**2 * np.exp((2j * 0.3 - 1e-4) * many))
closed = -1j * np.cos(0.3) / (4 * np.sin(0.3) ** 3)
assert abs(damped / closed - 1) < 1e-2  # finite damping shifts it slightly

# Closed local decay against the complex inverse cosine
direct = abs(np.arccos(np.cos(theta0) - 0.5j * absorb0).imag)
assert np.allclose(local_decay(theta0, absorb0), direct, rtol=1e-6, atol=1e-10)

# Front and turning terms in a long absorber, where leakage is negligible;
# g = eta/(E (kL)^2); the neglected next order is about 2.4 g of the front term
for g in (0.01, 0.02, 0.03, 0.035):
    s = g * 320**2 * theta0**4
    r, _ = scatter(theta0, 1j * s * profile(320))
    front, turning = reflection_terms(theta0, 320, s)
    assert abs(r - 1j * (front - turning)) < 0.15 * front
assert abs(r - 1j * front) > 0.3 * front  # front term alone fails here

# Total error near 1 at both ends of the scan, finite best strength between
scan = np.logspace(-6, 8, 600) / hop
wave_rows, dips = [], {}
for wave in (10.0, 20.0, 40.0):
    theta = 2 * np.pi * spacing / wave
    total = sum(errors(theta, n0, scan))
    inner = total[1:-1]
    low = np.where((inner < total[:-2]) & (inner < total[2:]))[0] + 1
    dips[wave] = [(scan[i], total[i]) for i in low]
    assert total[0] > 0.99 and total[-1] > 0.99 and total.min() < 0.1
    s = optimum(theta, n0)
    energy = 2 * hop * (1 - np.cos(theta))
    wave_rows.append((wave, energy, s * hop, sum(errors(theta, n0, s)),
                      sum(errors(theta, n0, s0)), len(low)))
assert wave_rows[0][2] > wave_rows[1][2] > wave_rows[2][2]
R_weak, T_weak = errors(theta0, n0, s0 / 2)
R_strong, T_strong = errors(theta0, n0, 2 * s0)
assert T_weak > R_weak and R_strong > T_strong

# Extra dip of the short wave, predicted by interference of the two terms
theta_s = 2 * np.pi * spacing / 10.0
extra = [d for d in dips[10.0] if d[0] * hop > 2 * wave_rows[0][2]]
assert len(dips[10.0]) == 2 and len(extra) == 1
dip_s, dip_error = extra[0]
trial = np.linspace(0.022, 0.05, 300) * n0**2 * theta_s**4
terms = [reflection_terms(theta_s, n0, s) for s in trial]
dip_form = trial[int(np.argmin([abs(f - e) for f, e in terms]))]
assert abs(dip_s / dip_form - 1) < 0.2 and dip_error > wave_rows[0][3]

# Length dependence, reflection and leakage formulas
length_rows = []
for length in (20.0, 40.0, 80.0, 160.0):
    n = round(length / spacing)
    s = optimum(theta0, n)
    r, tau = scatter(theta0, 1j * s * profile(n))
    R, T = abs(r) ** 2, abs(tau) ** 2
    front, turning = reflection_terms(theta0, n, s)
    R_form = abs(front - turning) ** 2
    T_form = np.exp(-2 * local_decay(theta0, s * profile(n)).sum())
    if length >= 2 * main_wave:
        # tolerances cover higher orders in 1/(k L) and the far-edge factor
        assert abs(r - 1j * (front - turning)) < 0.15 * front
        assert abs(T / T_form - 1) < 0.15
    s_lam, e_lam, _ = lambert_optimum(theta0, n)
    length_rows.append((length, s * hop, R, T, R_form, T_form,
                        s_lam * hop, e_lam))
totals = [row[2] + row[3] for row in length_rows]
assert all(x > y for x, y in zip(totals, totals[1:]))
_, eta80, R80, T80 = length_rows[2][:4]
R_fixed, T_fixed = errors(theta0, 4 * n0, eta80 / hop)
assert abs(R80 / R_fixed / 16 - 1) < 0.03 and T_fixed < T80 / 100
front0, turning0 = reflection_terms(theta0, n0, s0)

# Very long absorbers: Lambert optimum and local power of the length
long_err, long_u = [], []
for n in (1000, 2000):
    s = optimum(0.3, n)
    s_lam, e_lam, u = lambert_optimum(0.3, n)
    long_err.append(sum(errors(0.3, n, s)))
    long_u.append(u)
    assert abs(s / s_lam - 1) < 0.02 and abs(long_err[-1] / e_lam - 1) < 0.05
power = np.log2(long_err[0] / long_err[1])
u_mid = np.mean(long_u)
power_form = 6 * u_mid / (u_mid + 2)
assert abs(power - power_form) < 0.05

# Chain that really stops after site N: the leakage returns as an echo
for factor in (0.2, 0.5, 1.0):
    gain = 1j * factor * absorb0
    r, tau = scatter(theta0, gain)
    r_rev, _ = scatter(theta0, gain[::-1])
    echo = -tau**2 * np.exp(2j * theta0 * (n0 + 1)) / (1 + r_rev)
    assert abs(scatter(theta0, gain, wall=True)[0] - r - echo) < 1e-10
wall_scan = np.logspace(-2, 0.5, 2000) / hop
wall_r, _ = scatter(theta0, 1j * np.multiply.outer(profile(n0), wall_scan),
                    wall=True)
wall_best = int(np.argmin(abs(wall_r)))
wall_eta, wall_return = wall_scan[wall_best] * hop, abs(wall_r[wall_best]) ** 2
wall_at_open = abs(scatter(theta0, 1j * absorb0, wall=True)[0]) ** 2
assert wall_eta < 0.8 * s0 * hop and wall_return < R0 + T0

# Size of neglected effects for the same absorber
alpha = 0.6  # rough nonparabolicity, 1/eV
W = absorb0 * hop
theta_np = np.arccos(1 - energy0 * (1 + alpha * energy0) / (2 * hop))
gain_np = (1j * W * (1 + 2 * alpha * energy0) - alpha * W**2) / hop
r_np, tau_np = scatter(theta_np, gain_np)
error_np = abs(r_np) ** 2 + abs(tau_np) ** 2
thermal = const.k * 300 / const.e


def error_at(energy):
    return sum(errors(np.arccos(1 - energy / (2 * hop)), n0, s0))


error_fine = sum(errors(theta0 / 2, 2 * n0, s0 / 4))
mobility = 8000.0  # rough, cm2/Vs
speed = 2 * hop * const.e * spacing * 1e-9 / const.hbar * np.sin(theta0)
free_path = speed * mass * mobility * 1e-4 / const.e * 1e9

print(f"mass {mass_ratio} m_e; spacing {spacing} nm; hopping t {hop:.4f} eV")
print(f"main case: wavelength {main_wave} nm, absorber {main_length} nm, N {n0}")
print(f"theta {theta0:.5f} rad; energy {energy0:.5f} eV; kL "
      f"{theta0 * n0:.3f}")
print(f"best strength {s0 * hop:.4f} eV; strength/energy "
      f"{s0 * hop / energy0:.3f}")
print(f"best: R {R0:.3e}, T {T0:.3e}, total {R0 + T0:.3e}")
print(f"amplitudes at best: front {front0:.3e}, turning "
      f"{abs(turning0):.3e}, turning phase {np.angle(turning0):.3f} rad")
print(f"half strength: R {R_weak:.3e}, T {T_weak:.3e}")
print(f"double strength: R {R_strong:.3e}, T {T_strong:.3e}")
print("40 nm absorber, by wavelength:")
for wave, energy, eta, best, shared, number in wave_rows:
    print(f" wavelength {wave:.0f} nm: energy {energy:.5f} eV, "
          f"best {eta:.4f} eV, local minima {number}")
    print(f"  least total {best:.3e}; total at 20-nm best {shared:.3e}")
print(f"extra dip, 10 nm wave: scanned strength {dip_s * hop:.2f} eV "
      f"(formula {dip_form * hop:.2f} eV), total {dip_error:.3e}")
print("20 nm wavelength, by absorber length:")
for length, eta, R, T, Rf, Tf, eta_l, err_l in length_rows:
    print(f" L {length:.0f} nm: best {eta:.4f} eV, R {R:.3e}, "
          f"T {T:.3e}, total {R + T:.3e}")
    print(f"  formula R {Rf:.3e}, T {Tf:.3e}; Lambert strength "
          f"{eta_l:.4f} eV, total {err_l:.3e}")
print(f"L 160 nm at the 80-nm best strength: R {R_fixed:.3e}, T {T_fixed:.3e}")
print(f"long test, theta 0.3, N 1000 to 2000: total {long_err[0]:.3e} "
      f"to {long_err[1]:.3e}")
print(f"long test: length power {power:.3f}, formula {power_form:.3f}")
print(f"terminated chain: best scanned strength {wall_eta:.4f} eV, return "
      f"{wall_return:.3e}")
print(f"terminated chain at open-chain best: return {wall_at_open:.3e}")
print(f"nonparabolicity {alpha} /eV (rough): total {error_np:.3e}")
print(f"thermal energy at 300 K: {thermal:.5f} eV")
print(f"total one thermal energy below {error_at(energy0 - thermal):.3e}, "
      f"above {error_at(energy0 + thermal):.3e}")
print(f"total at 0.005 eV with the same strength: {error_at(0.005):.3e}")
print(f"total with half the grid spacing: {error_fine:.3e}")
print(f"mobility {mobility:.0f} cm2/Vs (rough): momentum relaxation length "
      f"{free_path:.0f} nm")
print("tests ok")
```

Running it gives:

```
mass 0.067 m_e; spacing 0.5 nm; hopping t 2.2746 eV
main case: wavelength 20.0 nm, absorber 40.0 nm, N 80
theta 0.15708 rad; energy 0.05601 eV; kL 12.566
best strength 0.2873 eV; strength/energy 5.129
best: R 3.946e-06, T 1.745e-07, total 4.121e-06
amplitudes at best: front 4.068e-03, turning 2.109e-03, turning phase -0.122 rad
half strength: R 4.560e-06, T 1.001e-04
double strength: R 3.197e-04, T 1.748e-11
40 nm absorber, by wavelength:
 wavelength 10 nm: energy 0.22266 eV, best 0.5219 eV, local minima 2
  least total 2.492e-07; total at 20-nm best 3.203e-05
 wavelength 20 nm: energy 0.05601 eV, best 0.2873 eV, local minima 1
  least total 4.121e-06; total at 20-nm best 4.121e-06
 wavelength 40 nm: energy 0.01402 eV, best 0.0589 eV, local minima 1
  least total 3.295e-03; total at 20-nm best 3.921e-02
extra dip, 10 nm wave: scanned strength 4.58 eV (formula 4.62 eV), total 4.015e-06
20 nm wavelength, by absorber length:
 L 20 nm: best 0.2316 eV, R 1.991e-03, T 1.159e-03, total 3.150e-03
  formula R 2.033e-03, T 1.170e-03; Lambert strength 0.2587 eV, total 2.575e-04
 L 40 nm: best 0.2873 eV, R 3.946e-06, T 1.745e-07, total 4.121e-06
  formula R 3.965e-06, T 1.835e-07; Lambert strength 0.1816 eV, total 7.565e-06
 L 80 nm: best 0.1336 eV, R 2.237e-07, T 3.186e-08, total 2.555e-07
  formula R 2.238e-07, T 3.091e-08; Lambert strength 0.1174 eV, total 1.921e-07
 L 160 nm: best 0.0767 eV, R 4.612e-09, T 4.830e-10, total 5.095e-09
  formula R 4.612e-09, T 4.648e-10; Lambert strength 0.0721 eV, total 4.443e-09
L 160 nm at the 80-nm best strength: R 1.399e-08, T 1.133e-15
long test, theta 0.3, N 1000 to 2000: total 2.115e-13 to 4.141e-15
long test: length power 5.675, formula 5.667
terminated chain: best scanned strength 0.0940 eV, return 3.757e-09
terminated chain at open-chain best: return 3.946e-06
nonparabolicity 0.6 /eV (rough): total 4.365e-06
thermal energy at 300 K: 0.02585 eV
total one thermal energy below 2.423e-03, above 4.671e-06
total at 0.005 eV with the same strength: 1.819e-01
total with half the grid spacing: 4.135e-06
mobility 8000 cm2/Vs (rough): momentum relaxation length 165 nm
tests ok
```
